# Choosing k-point spacing and thermal width for one-dimensional quantum capacitance

A midpoint sum over 18,000 equally spaced energies gives the peak quantum capacitance of a one-dimensional subband 0.71% too low. Forty points equally spaced in the square root of the energy give the peak position, 1.10894923 thermal energies above the band edge, in agreement with an independent series to every digit shown. Both sums sample the same physical integral. The difference comes from the band edge, where the density of states is singular in energy. The properties of the integral also show how two settings of an electronic-structure calculation should be chosen: the spacing of k-points along the wire and the width of the Fermi–Dirac occupation function.

## What the settings sample

Take one subband with energy $E=E_0+\hbar^2k^2/(2m)$, where $k$ is the wave number along the wire and $g$ counts spin and valley degeneracy. The electrons are in equilibrium at temperature $T>0$ and chemical potential $\mu$. They do not interact, and the levels have no broadening of their own. The number per length is

$$n=g\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,f,\qquad f=\frac{1}{1+e^{(E-\mu)/k_BT}} .$$

The quantum capacitance per length is $C_Q=e^2\,\partial n/\partial\mu$ at fixed $E_0$: the charge is $en$ in magnitude, and $\mu/e$ is the corresponding voltage. Differentiating the occupation gives $\partial f/\partial\mu=f(1-f)/(k_BT)$. Define

$$\eta=\frac{\mu-E_0}{k_BT},\qquad k_T=\frac{\sqrt{2mk_BT}}{\hbar},\qquad k=k_Tu .$$

Then $E-E_0=k_BT\,u^2$, and

$$C_Q=C_TJ(\eta),\qquad C_T=\frac{e^2g\,k_T}{2\pi k_BT}=\frac{e^2g}{\pi\hbar}\sqrt{\frac{m}{2k_BT}},$$

$$J(\eta)=\int_{-\infty}^{\infty}p(u^2-\eta)\,du,\qquad p(x)=\frac{1}{4\cosh^2(x/2)} .$$

Here $p=f(1-f)$. The variable $u$ is both the square root of the reduced energy and the reduced wave number. A uniform k-mesh of spacing $\Delta k$ is therefore a trapezoidal rule in $u$ with step

$$h=\Delta k/k_T .$$

In terms of $x=u^2$, with $dx=2u\,du$ and both signs of $u$ counted, the integral reads

$$J(\eta)=\int_0^\infty x^{-1/2}\,p(x-\eta)\,dx .$$

The factor $x^{-1/2}$ is the van Hove singularity of the density of states. It is integrable, but it spoils a uniform energy grid.

## Why an energy grid converges slowly

Put midpoints at $x_j=(j+\tfrac12)\Delta$, starting from the band edge, and write $x=\Delta y$. Let $\varphi(x)=p(x-\eta)$, and define the mismatch between sum and integral of the singular factor,

$$A(y)=\sum_{j+1/2<y}\frac{1}{\sqrt{j+1/2}}-2\sqrt y .$$

The error, sum minus integral, is $\sqrt\Delta\int_0^\infty\varphi(\Delta y)\,dA(y)$. Since $A(0)=0$ and $\varphi$ vanishes at infinity, integration by parts turns it into

$$-\sqrt\Delta\int_0^\infty A(y)\,\Delta\,\varphi'(\Delta y)\,dy .$$

At large $y$, $A(y)$ tends to a constant $c$, apart from a part of order $y^{-1/2}$. The constant is the Hurwitz zeta value $c=\zeta(\tfrac12,\tfrac12)\approx-0.605$. Because $-\int_0^\infty\varphi'dx=\varphi(0)=p(\eta)$, the leading error is

$$\delta J_{\rm energy}\simeq c\,p(\eta)\sqrt\Delta ,$$

and the remainder is at most of order $\Delta$. The sign is negative because a midpoint undercounts the convex spike.

At the peak, $p=0.1865$. For $\Delta=0.0025$ the formula gives $-0.605\times0.1865\times0.05=-5.64\times10^{-3}$, and the computed error is $-5.641\times10^{-3}$. Quadrupling the number of points only halves the error. A relative error of $10^{-3}$ would need $\Delta\approx5\times10^{-5}$, or about 900,000 points over 45 thermal energies.

If the first energy point lies a fraction $s$ of a spacing above the edge, the same argument replaces $c$ by $\zeta(\tfrac12,s)$. This contains the term $s^{-1/2}$, so a point that happens to fall close to the edge produces a large positive error.

## Why a k-mesh converges fast

In $u$ the integrand $w(u)=p(u^2-\eta)$ is smooth on the whole real line. Poisson summation gives

$$h\sum_{j=-\infty}^{\infty}w(jh)=\sum_{M=-\infty}^{\infty}F\!\left(\frac{2\pi M}{h}\right),\qquad F(q)=\int_{-\infty}^{\infty}w(u)e^{iqu}du .$$

The term $M=0$ is $J$. Since $w$ is even, so is $F$, and the leading error is $2F(q)$ with $q=2\pi/h$.

To evaluate $F$, move the integration line upward past the nearest poles. These lie where $u^2-\eta=i\pi$ or $-i\pi$, that is at $u_0=\sqrt{\eta+i\pi}$ and $-u_0^*$. Near $u_0$ set $\delta=u^2-u_0^2$. There

$$p=-\frac{1}{4\sinh^2(\delta/2)}=-\frac1{\delta^2}+\frac1{12}+\dots$$

With $u=u_0+t$ we have $\delta=2u_0t+t^2$, hence

$$\frac1{\delta^2}=\frac{1}{4u_0^2t^2}-\frac{1}{4u_0^3t}+\dots$$

Multiplying by $e^{iqu}=e^{iqu_0}(1+iqt+\dots)$ and collecting the coefficient of $1/t$ gives the residue

$$R=-e^{iqu_0}\,\frac{iqu_0-1}{4u_0^3}.$$

The other pole has residue $-R^*$. The two add to $2i\,{\rm Im}R$, so $F=2\pi i(2i\,{\rm Im}R)=-4\pi\,{\rm Im}R$. The leading error is

$$\delta J_k\simeq2\pi\,{\rm Im}\left[\frac{e^{iqu_0}(iqu_0-1)}{u_0^3}\right],$$

whose size is governed by $\exp(-2\pi\,{\rm Im}u_0/h)$. Poles farther from the real axis and terms with $|M|>1$ are exponentially smaller as $h\to0$ at fixed $\eta$. Far below the edge the poles lie at nearly equal heights and the nearest pair is not enough: at $h=1$ the formula is off by 14% for $\eta=-10$ and by a factor of about 2 for $\eta=-20$.

At the peak $u_0=1.4901+1.0542i$. The steps $h=0.8$, $0.6$ and $0.4$ give errors of $-1.773\times10^{-3}$, $-8.929\times10^{-5}$ and $-1.902\times10^{-6}$. The formula predicts $-1.771\times10^{-3}$ for the first and agrees with the other two to the digits quoted. Relative to $J=0.791$, these errors are 0.22%, 0.011% and 0.00024%.

A mesh displaced by a fraction $s$ of its spacing from the band minimum multiplies the leading error by $\cos2\pi s$. At this order a displacement does not enlarge the error, and a half-step displacement reverses its sign.

The mesh sum also has a physical reading. It is the exact level sum for a periodic ring of length $2\pi/\Delta k$, so the mesh error is the finite-length effect of that ring.

## Choosing the spacing

To suppress the leading exponential to $e^{-\Lambda}$, take

$$h=\frac{2\pi\,{\rm Im}u_0}{\Lambda},\qquad {\rm Im}u_0=\sqrt{\frac{\sqrt{\eta^2+\pi^2}-\eta}{2}},$$

and keep states up to $u^2=\eta+\Lambda$, where the integrand has also fallen to about $e^{-\Lambda}$. For $\eta<0$, use $\eta=0$ in both rules. The relative error also carries a prefactor that grows with $\Lambda$; for $\Lambda$ between 6 and 12 and $\eta$ between 1.1 and 10 it reaches about 20 to 50 times $e^{-\Lambda}$. With $\Lambda=40$ at the peak, $h=2\pi(1.0542)/40=0.1656$, which needs 40 points with $u\ge0$.

For a lattice period $a$ along the wire, the number of k-points in the full zone is $2\pi/(a\Delta k)$ with $\Delta k=hk_T$. At fixed $\eta$ the required spacing scales as $\sqrt{mT}$.

The other regime is a chemical potential far above the edge. There $\sqrt{\eta^2+\pi^2}-\eta\simeq\pi^2/(2\eta)$, so ${\rm Im}u_0\simeq\pi/(2\sqrt\eta)$. With the Fermi velocity $v_F=\sqrt{2(\mu-E_0)/m}$, this becomes

$$\Delta k\simeq\frac{2\pi^2k_BT}{\Lambda\hbar v_F}.$$

At fixed $\mu-E_0$ the spacing must now shrink in proportion to $T$, faster than the square-root law. A mesh that is adequate at the peak can therefore fail higher in the band.

These rules assume a band that is parabolic over the occupied and thermally active range. They also assume that $f(1-f)$ is summed directly over k-points. Sorting the levels into an energy histogram first moves each level by up to half a bin. This adds an error at most of order the bin width, which refining the k-mesh does not remove.

## Locating the peak

Since $\partial f/\partial\eta=p$, we have $\partial p/\partial\eta=(1-2f)p$. Differentiating again gives $(1-2f)^2p-2p^2$, and $(1-2f)^2=1-4p$. Hence

$$J'=\int_{-\infty}^{\infty}p(1-2f)\,du,\qquad J''=\int_{-\infty}^{\infty}p(1-6p)\,du .$$

The same mesh supplies both, and Newton's step is $\eta\to\eta-J'/J''$.

There is only one maximum, so a bracket on the sign of $J'$ always contains it. In the energy form, $\partial_\eta p(x-\eta)=-\partial_xp(x-\eta)$. Integrate by parts, using $p(x-\eta)-p(\eta)$ as the antiderivative. It vanishes at $x=0$ quickly enough to cancel the singular factor, and the boundary term at infinity vanishes as $x^{-1/2}$. The result is

$$J'(\eta)=\frac12\int_0^\infty x^{-3/2}\left[p(\eta)-p(x-\eta)\right]dx .$$

Divide by $p(\eta)$. The ratio $p(x-\eta)/p(\eta)$ has the logarithmic derivative

$$\tanh\frac{\eta}{2}+\tanh\frac{x-\eta}{2}>0\qquad(x>0),$$

so $J'/p$ decreases strictly with $\eta$ and has at most one zero. For $\eta\le0$ the bracket is positive, because $x-\eta>|\eta|$. At large $\eta$, $J$ falls to zero, so $J'$ must become negative somewhere. The single maximum therefore lies above the band edge.

Newton's step alone is not safe on the whole bracket $[0,4]$: $J''$ changes sign near $\eta=2.59$, and plain iterations started at 2.5, 3, 3.5 or 4 run away. A step that leaves the bracket, or meets $J''\ge0$, should be replaced by bisection. Starting from $\eta=1$, five Newton steps give

$$\eta^*=1.10895,\qquad J(\eta^*)=0.79104 .$$

The independent value quoted at the start comes from a series. For $\eta<0$, expanding $p$ in exponentials and integrating over $u$ gives $J=\sqrt\pi\sum_{j\ge1}(-1)^{j+1}\sqrt j\,e^{j\eta}$. Its analytic continuation is a Taylor series about $\eta=0$, with alternating zeta values as coefficients, which converges for $|\eta|<\pi$.

Two limits frame the peak. Far below the edge $p\simeq e^{\eta-u^2}$, so $J\simeq\sqrt\pi e^\eta$ and $C_Q=e^2n/(k_BT)$, the classical result. Far above it, expand $x^{-1/2}$ about $x=\eta$. The kernel has unit area and variance $\pi^2/3$, and the second derivative of $x^{-1/2}$ is $\tfrac34x^{-5/2}$, so

$$J\simeq\eta^{-1/2}\left(1+\frac{\pi^2}{8\eta^2}\right).$$

At $T=0$ the capacitance follows $(\mu-E_0)^{-1/2}$ and diverges at the edge. Temperature makes the peak finite.

## Choosing the thermal width

The Fermi–Dirac width entered in a calculation plays the part of $k_BT$. At fixed mass and band edge, the peak position is proportional to this width and the peak height to its inverse square root. A width corresponding to 300 K, used to ease convergence for a device at 77 K, would move the single-subband peak 3.9 times farther from the edge and reduce its height to 51%. For this quantity the width should be the physical temperature, with the k-mesh refined to match.

## A germanium wire at 77 K

Consider an n-type germanium gate-all-around wire along [111], with a circular section 8 nm across and a 1 nm SiO$_2$-like oxide. The rough L-valley masses are $m_l=1.6m_0$ and $m_t=0.08m_0$. Three valleys are equivalent by the symmetry of the wire, so $g=2\times3=6$ if mixing between valleys is neglected. They fold onto the same wave number of the wire, so the wall can split them into a singlet and a doublet. The size of that splitting is not computed here; 5 meV would lower the peak by about 1%. Their long axes make an angle with the wire whose squared cosine is $1/9$.

In such a tilted valley the kinetic energy couples $k$ to the transverse momentum. Completing the square removes the coupling by a phase factor, which leaves the hard-wall boundary condition unchanged. What remains along the wire is the diagonal element of the mass tensor,

$$m=\frac{m_l+8m_t}{9}=\frac{1.6+0.64}{9}m_0=0.2489m_0 .$$

A variational calculation in the hard-wall disc puts this subband at $E_0=97$ meV above the bulk L minimum, with the next one 56 meV higher.

At 77 K, $k_BT=6.635$ meV and $C_T=4.801$ fF/µm. The peak lies $1.10895\times6.635=7.36$ meV above the edge, and its height is

$$C_Q=4.801\times0.79104=3.80\ {\rm fF/\mu m}=3.80\times10^{-9}\ {\rm F/m}.$$

At the edge itself the value is 3.23 fF/µm, or 85% of the peak. At 30 meV above the edge, $\eta=4.52$ and the upper limiting formula gives 2.39 fF/µm, against the computed 2.43. At 10 meV below it, the classical formula gives 1.89 against 1.42, so that point is not yet in the classical regime.

The density at the peak is 0.379 per nm. Since $n=(gk_T/2\pi)\int f\,du$ and the integral is 1.9066,

$$k_T=\frac{2\pi\times0.379}{6\times1.9066}=0.208\ {\rm nm^{-1}}.$$

A mesh with $h=0.6$ thus means $\Delta k=0.125$ nm$^{-1}$. The error oscillates: it is 0.011% at the peak for this step, 0.022% for the finer step $h=0.574$, and up to 0.1% for $\eta$ between 0.5 and 2, and the peak found on this mesh lies at 1.103 instead of 1.109. All of this is far below the uncertainty of the model, so a finer mesh brings no physical gain at the peak. At 30 meV above the edge the same mesh is off by about 1%.

In series with the oxide capacitance of 0.972 fF/µm, the gate capacitance is $1/(1/0.972+1/3.80)=0.774$ fF/µm. Of these two terms the oxide is the larger. The potential drop inside the wire, left out here, lowers the value considerably, as discussed at the end.

## What the mesh cannot repair

The masses are typical of germanium, but a smooth, hard-walled 8 nm wire is an idealization. Real wires vary in diameter. Since $E_0\propto d^{-2}$, a rough spread of 0.2 nm spreads the edge by $2(97.1)(0.2/8)=4.9$ meV. Gaussian averaging with no screening moves the peak to 8.5 meV above the mean edge and lowers it to 95% of its height. In the gated wire, variations that are slow compared with the diameter are largely screened, because $C_Q$ exceeds the electrostatic capacitance: the local spread of $\mu-E_0$ falls to 1 meV or less, the peak stays near 7.4 meV, and its height drops by only 0.1 to 0.2%. Real gate stacks also have interface traps, whose capacitance is not included here.

Temperature limits the single-subband picture. At the predicted peak position, higher L-valley subbands add 0.15% at 77 K but 81% at 300 K, so the universal peak position should not be applied to this wire at room temperature. Nonparabolicity, with a rough coefficient of 0.3/eV, raises $C_Q$ by about 3%. A rough mobility of 2000 cm²/(V s) implies a lifetime width of 2.3 meV, about a third of $k_BT$, and a Lorentzian of this full width would lower the peak by about 5% and move it to about 7.8 meV. The oxide field is 0.70 MV/cm, well below the rough 10 MV/cm scale of SiO$_2$ breakdown, and the estimated tunnelling width of 0.3 µeV is negligible as a level broadening, although this says nothing about gate leakage through so thin an oxide.

Interactions matter more. The potential drop inside the wire acts as another series capacitance. For uniform charge it would be 3.56 fF/µm, giving a gate capacitance of 0.636 fF/µm. The hard-wall state vanishes at the wall and is concentrated near the axis, so the drop is much larger. With its density the internal capacitance is about 1.2 fF/µm, or 1.4 fF/µm with a self-consistent Hartree potential, and the gate capacitance is 0.47 to 0.49 fF/µm. The oxide then supplies only about half of the inverse capacitance. At the peak density the Hartree potential raises the edge by about 47 meV relative to the wire surface and narrows the gap to the next subband from 56 to 47 meV. First-order exchange, with the interaction screened by the gate, depends on how the charge is modelled. A crude interaction (surface charge plus a constant internal term) gives $-0.58$ of $1/C_Q$, while the confined wavefunction with the phase factor of the tilted valley gives about $-0.5$. Adding the latter to the self-consistent result gives about 0.53 fF/µm. A first-order term this large is a warning, not a reliable correction: correlation is missing, and the effect on the peak position has not been calculated. The value 3.80 fF/µm is the noninteracting part of the response and should not be read as a prediction of a measured compressibility.

## Values computed for the example and the checks

```
peak position eta*: 1.10894923
peak position from zeta series: 1.10894923
J at peak: 0.79103675; J'' at peak: -0.165801
J at band edge: 0.673718; ratio to peak: 0.8517
J(eta*) over zero-T value: 0.8330
density integral at peak: 1.906558
Newton steps: 5; nodes u>=0: 40; h: 0.1656
nearest pole u0: 1.4901 + 1.0542 i
u rule h=0.8: error -1.773e-03, predicted -1.771e-03
u rule h=0.6: error -8.929e-05, predicted -8.929e-05
u rule h=0.4: error -1.902e-06, predicted -1.902e-06
energy rule dx=0.01, 4500 points: error -1.128e-02, predicted -1.128e-02
energy rule dx=0.0025, 18000 points: error -5.641e-03, predicted -5.642e-03
Ge masses m_l, m_t (m0, rough): 1.6, 0.08
diameter, oxide (nm): 8.0, 1.0
relative permittivity oxide, Ge (rough): 3.9, 16.0
temperature: 77 K; kT: 6.6353 meV; degeneracy g: 6
wire mass: 0.2489 m0
transverse masses: 0.0800, 0.5143 m0
lowest subband edge E0: 97.10 meV
next subband above E0: 56.23 meV
axial-valley subband above E0: 75.04 meV
scale C_T: 4.8006 fF/um
peak above band edge: 7.3583 meV
peak C_Q: 3.7974 fF/um = 3.7974e-09 F/m
C_Q at mu-E0=-10 meV: 1.4219 fF/um
C_Q at mu-E0=0 meV: 3.2342 fF/um
C_Q at mu-E0=10 meV: 3.7410 fF/um
C_Q at mu-E0=20 meV: 3.0520 fF/um
C_Q at mu-E0=30 meV: 2.4316 fF/um
density at peak: 0.3790 per nm
oxide capacitance: 0.9723 fF/um
gate capacitance, oxide and C_Q: 0.7741 fF/um
oxide field at wire surface: 0.700 MV/cm
higher subbands add at 77 K: 0.15 %
higher subbands add at 300 K: 80.6 %
77 K peak with all subbands: 7.406 meV above E0
Delta valleys above E0, no confinement (rough): 83 meV
Gamma valley above E0 (rough): 387 meV
nonparabolicity 0.3/eV raises C_Q by: 2.9 %
diameter spread 0.2 nm: edge spread 4.86 meV
blurred peak: 8.507 meV above mean edge
blurred peak height / sharp: 0.9517
lifetime width at 2000 cm2/Vs: 2.33 meV
tunnel width (3 eV, 0.5 m0 barrier): 0.34 ueV
inside-wire capacitance: 3.560 fF/um
gate capacitance with inside drop: 0.6359 fF/um
exchange / (1/C_Q), gate-screened: -0.579
exchange / (1/C_Q), contact limit: -0.829
```
